# Second-harmonic coefficients of a rotating-analyser signal from four intensity integrals: test program

```python
"""Four-window recovery of the second-harmonic coefficients of a rotating analyser.

Signal: I(A) = I0 [1 + alpha cos 2A + beta sin 2A], A = analyser azimuth.
S1..S4 = integrals of I over four contiguous 45-degree windows from A = 0.
Result under test:
  alpha = (pi/2) (S1 - S2 - S3 + S4) / (S1 + S2 + S3 + S4)
  beta  = (pi/2) (S1 + S2 - S3 - S4) / (S1 + S2 + S3 + S4)
Ellipsometric ratio rho = rp/rs = tan(psi) exp(i Delta); P = polariser azimuth.
Fields vary as exp(-i omega t), so an absorbing index is n + i k.
"""
import numpy as np
import sympy as sp

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)
SIGN_ALPHA = np.array([1, -1, -1, 1])
SIGN_BETA = np.array([1, 1, -1, -1])
SIGN_CHECK = np.array([1, -1, 1, -1])


def integrate(function, low, high):
    half = (high - low) / 2
    return half * np.sum(WEIGHTS * function(low + half * (NODES + 1)))


def window_integrals(signal, start=0.0):
    edges = start + np.arange(5) * np.pi / 4
    return np.array([integrate(signal, edges[j], edges[j + 1]) for j in range(4)])


def recover(windows):
    total = windows.sum(axis=-1)
    return (np.pi / 2 * (windows @ SIGN_ALPHA) / total,
            np.pi / 2 * (windows @ SIGN_BETA) / total)


# Symbolic integration of the definition, for arbitrary coefficients
a, b, angle = sp.symbols("a b angle", real=True)
mean = sp.symbols("mean", positive=True)
model = mean * (1 + a * sp.cos(2 * angle) + b * sp.sin(2 * angle))
exact = [sp.integrate(model, (angle, j * sp.pi / 4, (j + 1) * sp.pi / 4))
         for j in range(4)]
exact_total = sum(exact)
exact_a = sp.pi / 2 * (exact[0] - exact[1] - exact[2] + exact[3]) / exact_total
exact_b = sp.pi / 2 * (exact[0] + exact[1] - exact[2] - exact[3]) / exact_total
assert sp.simplify(exact_a - a) == 0
assert sp.simplify(exact_b - b) == 0

# Film stack: recursive reflection formula and an independent matrix method
wavelength = 633.0
thickness = 100.0
film_index = 2.0
substrate_index = 3.9 + 0.02j
incidence_deg = 70.0
polariser_deg = 30.0


def stack_cosines(indices, incidence):
    indices = np.array(indices, dtype=complex)
    return indices, np.sqrt(1 - (indices[0] * np.sin(incidence) / indices)**2)


def reflection_recursive(indices, depths, incidence):
    n, c = stack_cosines(indices, incidence)
    p = (n[1:] * c[:-1] - n[:-1] * c[1:]) / (n[1:] * c[:-1] + n[:-1] * c[1:])
    s = (n[:-1] * c[:-1] - n[1:] * c[1:]) / (n[:-1] * c[:-1] + n[1:] * c[1:])
    result = []
    for interface in (p, s):
        r = interface[-1]
        for j in range(len(depths) - 1, -1, -1):
            phase = np.exp(4j * np.pi * n[j + 1] * c[j + 1] * depths[j] / wavelength)
            r = (interface[j] + r * phase) / (1 + interface[j] * r * phase)
        result.append(r)
    return result


def reflection_matrix(indices, depths, incidence):
    n, c = stack_cosines(indices, incidence)
    result = []
    for admittance, sign in ((n / c, -1), (n * c, 1)):
        fields = np.array([1, admittance[-1]])
        for j in range(len(depths) - 1, -1, -1):
            d = 2 * np.pi * n[j + 1] * c[j + 1] * depths[j] / wavelength
            y = admittance[j + 1]
            fields = np.array([[np.cos(d), -1j * np.sin(d) / y],
                               [-1j * y * np.sin(d), np.cos(d)]]) @ fields
        load = fields[1] / fields[0]
        result.append(sign * (admittance[0] - load) / (admittance[0] + load))
    return result


incidence = np.radians(incidence_deg)
polariser = np.radians(polariser_deg)
stack = [1.0, film_index, substrate_index]
rp, rs = reflection_recursive(stack, [thickness], incidence)
assert np.allclose([rp, rs], reflection_matrix(stack, [thickness], incidence),
                   atol=1e-12)
rough_stack = [1.0, 1.5, film_index, substrate_index]
assert np.allclose(reflection_recursive(rough_stack, [2.0, thickness], incidence),
                   reflection_matrix(rough_stack, [2.0, thickness], incidence),
                   atol=1e-12)


def ratio_angles(r_p, r_s):
    rho_value = r_p / r_s
    return np.array([np.degrees(np.arctan(abs(rho_value))),
                     np.degrees(np.arccos(np.cos(np.angle(rho_value))))])


rho = rp / rs
psi_deg, delta_deg = ratio_angles(rp, rs)


def raw_intensity(A):
    return abs(rho * np.cos(polariser) * np.cos(A)
               + np.sin(polariser) * np.sin(A))**2


raw_mean = integrate(raw_intensity, 0, np.pi) / np.pi


def signal(A):
    return raw_intensity(A) / raw_mean


# Coefficients from ellipsometric angles, Fourier projection, and four windows
t, q = np.tan(np.radians(psi_deg)), np.tan(polariser)
alpha = (t**2 - q**2) / (t**2 + q**2)
beta = 2 * t * q * np.cos(np.radians(delta_deg)) / (t**2 + q**2)
fourier_alpha = 2 / np.pi * integrate(lambda A: signal(A) * np.cos(2 * A), 0, np.pi)
fourier_beta = 2 / np.pi * integrate(lambda A: signal(A) * np.sin(2 * A), 0, np.pi)
windows = window_integrals(signal)
assert np.allclose([alpha, beta], [fourier_alpha, fourier_beta], atol=1e-11)
assert np.allclose(recover(windows), [fourier_alpha, fourier_beta], atol=1e-11)
assert abs(windows @ SIGN_CHECK) < 1e-11


def ellipsometric_angles(alpha_value, beta_value):
    psi = np.arctan(np.tan(polariser)
                    * np.sqrt((1 + alpha_value) / (1 - alpha_value)))
    delta = np.arccos(beta_value / np.sqrt(1 - alpha_value**2))
    return np.array([np.degrees(psi), np.degrees(delta)])


assert np.allclose(ellipsometric_angles(*recover(windows)),
                   [psi_deg, delta_deg], atol=1e-8)

# Point samples need sqrt(2); applying that factor to integrals is wrong
points = signal((np.arange(4) + 0.5) * np.pi / 4)
point_alpha = np.sqrt(2) * (points @ SIGN_ALPHA) / points.sum()
point_beta = np.sqrt(2) * (points @ SIGN_BETA) / points.sum()
assert np.allclose([point_alpha, point_beta], [alpha, beta], atol=1e-11)
wrong_alpha = np.sqrt(2) * (windows @ SIGN_ALPHA) / windows.sum()
wrong_beta = np.sqrt(2) * (windows @ SIGN_BETA) / windows.sum()
wrong_ratio = wrong_alpha / alpha
assert np.allclose([wrong_alpha / alpha, wrong_beta / beta],
                   2 * np.sqrt(2) / np.pi, atol=1e-11)

# Counts as an instrument would report them
total_counts = 1_000_000
counts = np.rint(total_counts * windows / windows.sum()).astype(int)
count_alpha, count_beta = recover(counts)
count_angles = ellipsometric_angles(count_alpha, count_beta)
assert np.allclose([count_alpha, count_beta], [alpha, beta], atol=1e-5)

# Fourth harmonics vanish from both results, but only sine enters the check sum
fourth_cos = window_integrals(lambda A: signal(A) + 0.01 * np.cos(4 * A))
fourth_sin = window_integrals(lambda A: signal(A) + 0.01 * np.sin(4 * A))
assert np.allclose(recover(fourth_cos), [alpha, beta], atol=1e-11)
assert np.allclose(recover(fourth_sin), [alpha, beta], atol=1e-11)
assert abs(fourth_cos @ SIGN_CHECK) < 1e-11
assert np.isclose(fourth_sin @ SIGN_CHECK, 0.02, atol=1e-11)

# Instrument errors: numerical windows against closed predictions
offset_deg, background, sensitivity = 0.1, 0.01, 0.01
saturation, wander, sixth = 0.01, 0.005, 0.003
offset = np.radians(offset_deg)
power = alpha**2 + beta**2
sat_mean = 1 - saturation * (1 + power / 2)
sat_scale = (1 - 2 * saturation) / sat_mean
det_mean = 1 + alpha * sensitivity / 2
saturated = window_integrals(lambda A: signal(A) * (1 - saturation * signal(A)))
cases = [
    ("azimuth offset", window_integrals(signal, offset),
     (alpha * np.cos(2 * offset) + beta * np.sin(2 * offset),
      beta * np.cos(2 * offset) - alpha * np.sin(2 * offset))),
    ("background", window_integrals(lambda A: signal(A) + background),
     (alpha / (1 + background), beta / (1 + background))),
    ("detector polarisation",
     window_integrals(lambda A: signal(A) * (1 + sensitivity * np.cos(2 * A))),
     ((alpha + sensitivity) / det_mean, beta / det_mean)),
    ("saturation", saturated, (alpha * sat_scale, beta * sat_scale)),
    ("once-per-turn cosine", window_integrals(lambda A: signal(A) + wander * np.cos(A)),
     (alpha, beta + wander)),
    ("sixth harmonic",
     window_integrals(lambda A: signal(A) + sixth * (np.cos(6 * A) + np.sin(6 * A))),
     (alpha - sixth / 3, beta + sixth / 3)),
]
error_rows = []
for name, disturbed, predicted in cases:
    found = np.array(recover(disturbed))
    assert np.allclose(found, predicted, atol=1e-11), name
    shift = found - [alpha, beta]
    angle_shift = ellipsometric_angles(*found) - [psi_deg, delta_deg]
    error_rows.append((name, *shift, *angle_shift))
check_ratio = (saturated @ SIGN_CHECK) / saturated.sum()
assert np.isclose(check_ratio, -2 * saturation * alpha * beta / (np.pi * sat_mean),
                  atol=1e-11)


def wandering(A):
    return signal(A) + wander * np.cos(A)


full_turn = window_integrals(wandering) + window_integrals(wandering, np.pi)
assert np.allclose(recover(full_turn), [alpha, beta], atol=1e-11)

# Shot noise: independent Poisson counts against the propagated variance
generator = np.random.default_rng(12345)
draws = generator.poisson(total_counts * windows / windows.sum(), size=(200_000, 4))
noisy_alpha, noisy_beta = recover(draws)
sigma_alpha = np.sqrt((np.pi**2 / 4 - alpha**2) / total_counts)
sigma_beta = np.sqrt((np.pi**2 / 4 - beta**2) / total_counts)
# One per cent allows for the finite number of random draws.
assert np.isclose(noisy_alpha.std(), sigma_alpha, rtol=0.01)
assert np.isclose(noisy_beta.std(), sigma_beta, rtol=0.01)
noisy_angles = ellipsometric_angles(noisy_alpha, noisy_beta)
sigma_psi, sigma_delta = noisy_angles.std(axis=1)
check_noise = ((draws @ SIGN_CHECK) / draws.sum(axis=1)).std()
assert np.isclose(check_noise, 1 / np.sqrt(total_counts), rtol=0.01)

# Changes of the film stack or incidence angle, which alter the true psi and Delta
film_cases = [
    ("2 nm layer of index 1.5 added on intact film",
     reflection_recursive(rough_stack, [2.0, thickness], incidence)),
    ("film absorption k = 0.01",
     reflection_recursive([1.0, film_index + 0.01j, substrate_index],
                          [thickness], incidence)),
    ("incidence error 0.1 deg",
     reflection_recursive(stack, [thickness], incidence + np.radians(0.1))),
]
absorption_depth = wavelength / (4 * np.pi * substrate_index.imag)

print(f"wavelength = {wavelength:.0f} nm; In2O3 thickness = {thickness:.0f} nm")
print(f"film index = {film_index:.1f}; substrate index = {substrate_index:.2f}")
print(f"incidence = {incidence_deg:.0f} deg; polariser = {polariser_deg:.0f} deg")
print(f"substrate intensity absorption depth = {absorption_depth:.0f} nm")
print(f"rp = {rp:.5f}; rs = {rs:.5f}")
print(f"input psi = {psi_deg:.4f} deg; Delta = {delta_deg:.4f} deg")
print(f"predicted alpha = {alpha:.6f}; beta = {beta:.6f}")
for number, value in enumerate(counts, 1):
    print(f"S{number} = {value} counts")
print(f"total = {counts.sum()} counts")
print(f"signed sum for alpha = {counts @ SIGN_ALPHA} counts")
print(f"signed sum for beta = {counts @ SIGN_BETA} counts")
print(f"check sum S1-S2+S3-S4 = {counts @ SIGN_CHECK} counts")
print(f"recovered alpha = {count_alpha:.6f}; beta = {count_beta:.6f}")
print(f"recovered psi = {count_angles[0]:.4f} deg; Delta = {count_angles[1]:.4f} deg")
print(f"sqrt(2) misuse: recovered/true = {wrong_ratio:.6f}")
print(f"sqrt(2) misuse: alpha = {wrong_alpha:.6f}; beta = {wrong_beta:.6f}")
print(f"error inputs: offset = {offset_deg} deg; background/mean = {background}")
print(f"detector sensitivity s = {sensitivity}; saturation kappa = {saturation}")
print(f"once-per-turn amplitude/mean = {wander}; sixth cos and sin/mean = {sixth}")
print("instrument shifts: d_alpha, d_beta, d_psi (deg), d_Delta (deg)")
for name, da, db, dpsi, ddelta in error_rows:
    print(f"{name}: {da:+.5f}, {db:+.5f}, {dpsi:+.4f}, {ddelta:+.4f}")
print(f"saturation check sum/total = {check_ratio:.6f}")
print(f"shot noise of check sum/total = {check_noise:.6f}")
print(f"shot noise: alpha = {sigma_alpha:.6f}; beta = {sigma_beta:.6f}")
print(f"shot noise: psi = {sigma_psi:.4f} deg; Delta = {sigma_delta:.4f} deg")
print("sample and incidence shifts: d_psi (deg), d_Delta (deg)")
for name, reflections in film_cases:
    shifts = ratio_angles(*reflections) - [psi_deg, delta_deg]
    print(f"{name}: {shifts[0]:+.4f}, {shifts[1]:+.4f}")
print("all good")
```

It prints:

```
wavelength = 633 nm; In2O3 thickness = 100 nm
film index = 2.0; substrate index = 3.90+0.02j
incidence = 70 deg; polariser = 30 deg
substrate intensity absorption depth = 2519 nm
rp = -0.37557-0.09329j; rs = -0.44977+0.11877j
input psi = 39.7569 deg; Delta = 28.7429 deg
predicted alpha = 0.349835; beta = 0.821383
S1 = 436405 counts
S2 = 325049 counts
S3 = 63595 counts
S4 = 174951 counts
total = 1000000 counts
signed sum for alpha = 222712 counts
signed sum for beta = 522908 counts
check sum S1-S2+S3-S4 = 0 counts
recovered alpha = 0.349835; beta = 0.821382
recovered psi = 39.7569 deg; Delta = 28.7431 deg
sqrt(2) misuse: recovered/true = 0.900316
sqrt(2) misuse: alpha = 0.314962; beta = 0.739505
error inputs: offset = 0.1 deg; background/mean = 0.01
detector sensitivity s = 0.01; saturation kappa = 0.01
once-per-turn amplitude/mean = 0.005; sixth cos and sin/mean = 0.003
instrument shifts: d_alpha, d_beta, d_psi (deg), d_Delta (deg)
azimuth offset: +0.00287, -0.00123, +0.0921, +0.0361
background: -0.00346, -0.00813, -0.1110, +1.1550
detector polarisation: +0.00937, -0.00143, +0.3022, -0.2154
saturation: -0.00213, -0.00501, -0.0684, +0.7170
once-per-turn cosine: -0.00000, +0.00500, +0.0000, -0.6425
sixth harmonic: -0.00100, +0.00100, -0.0321, -0.0857
saturation check sum/total = -0.001855
shot noise of check sum/total = 0.001001
shot noise: alpha = 0.001531; beta = 0.001339
shot noise: psi = 0.0492 deg; Delta = 0.1731 deg
sample and incidence shifts: d_psi (deg), d_Delta (deg)
2 nm layer of index 1.5 added on intact film: -0.5935, +1.5361
film absorption k = 0.01: -0.5680, -1.7022
incidence error 0.1 deg: +0.0412, -0.2187
all good
```
